**Time-dependent SCHA and the dynamical self-energy: an office-hours dialogue**

**Lecturer:** Take coordinates q_a scaled by the square root of their mass, so that H = ½ Σ p_a² + V(q). A weak force f_a(t) adds −Σ f_a q_a. We want the response of the mean positions in the time-dependent self-consistent harmonic approximation, TD-SCHA. There are three premises.

(i) The Wigner function is a Gaussian at all times.
(ii) V is smooth, its Gaussian averages exist, and integrations by parts leave no boundary terms.
(iii) Before the force acts, the system is in its SCHA equilibrium at temperature T, a minimum of the free energy defined below.

**Student:** An anharmonic force distorts a Gaussian. How can (i) be a premise?

**Lecturer:** It is a closure. We keep the Heisenberg equations for the first and second moments and evaluate the averages in them with a Gaussian. The moments are

Q = ⟨q⟩, P = ⟨p⟩, A_ab = ⟨δq_a δq_b⟩, B_ab = ⟨δp_a δp_b⟩, C_ab = ½⟨δq_a δp_b + δp_b δq_a⟩.

Write K_ab = ⟨∂_a∂_b V⟩. Integration by parts over the Gaussian gives

⟨δq_a ∂_b V⟩ = Σ_c A_ac K_cb.

The symmetrised product of p_b and ∂_a V has the phase-space symbol p_b ∂_a V, so in the same way its fluctuation average is Σ_c K_ac C_cb. Hence

(1) dQ/dt = P, dP/dt = −⟨∂V⟩ + f
(2) dA/dt = C + Cᵀ, dC/dt = B − AK, dB/dt = −KC − CᵀK.

The force f is uniform in q, so it drops out of (2).

**Student:** Which widths does the equilibrium have?

**Lecturer:** Define F(Q) as the minimum of ⟨H⟩ − TS, with f = 0, over Gaussians of mean position Q. The entropy S depends on A, B and C alone and is concave in them. The energy is ½P² + ½ tr B + ⟨V⟩, so P = 0. A change of width obeys

(3) δ⟨g⟩ = ½ Σ_bc ⟨∂_b∂_c g⟩ δA_bc

for any smooth g(q), because a Gaussian satisfies a heat equation in its covariance. With g = V, the derivatives of the energy with respect to A and B are ½K and ½. These are the derivatives for a harmonic system with force matrix K. By Gibbs' variational principle the minimiser is that system's thermal state.

At the equilibrium position call this matrix D, with eigenvalues ω_μ² > 0. In its eigenbasis

(4) C = 0, A_μν = a_μ δ_μν, B_μν = ω_μ² a_μ δ_μν, a_μ = ħ(1 + 2n_μ)/(2ω_μ),

where n_μ = 1/[exp(ħω_μ/k_BT) − 1]. With ⟨∂V⟩ = 0, this state is stationary under (1) and (2).

**Student:** Now linearise. Does the changing width alter the force on the mean?

**Lecturer:** Yes, through (3). Let u, α, γ, β be the small changes of Q, A, C, B. Let D₃ and D₄ be the equilibrium averages of the third and fourth derivatives of V. Then

(5) d²u_a/dt² = −Σ D_ab u_b − ½ Σ D₃,abc α_bc + f_a
(6) κ_ab = δK_ab = Σ D₃,abc u_c + ½ Σ D₄,abcd α_cd.

For a pair of modes 1 and 2, equations (2) become

dα₁₂/dt = γ₁₂ + γ₂₁
dγ₁₂/dt = β₁₂ − ω₂² α₁₂ − a₁κ₁₂
dγ₂₁/dt = β₁₂ − ω₁² α₁₂ − a₂κ₁₂
dβ₁₂/dt = −ω₁² γ₁₂ − ω₂² γ₂₁.

**Student:** That is four unknowns per pair. The self-energy should need one.

**Lecturer:** Eliminate three. Put s = γ₁₂ + γ₂₁ and d = γ₁₂ − γ₂₁, with Σ₂ = ω₁² + ω₂² and Δ = ω₁² − ω₂². Then

dα₁₂/dt = s
ds/dt = 2β₁₂ − Σ₂α₁₂ − (a₁ + a₂)κ₁₂
dd/dt = Δα₁₂ − (a₁ − a₂)κ₁₂
2 dβ₁₂/dt = −Σ₂ s − Δ d.

Differentiate the second line twice and insert the others:

d⁴α₁₂/dt⁴ + 2Σ₂ d²α₁₂/dt² + Δ²α₁₂ = Δ(a₁ − a₂)κ₁₂ − (a₁ + a₂) d²κ₁₂/dt².

For a time factor exp(−izt), with z in the upper half-plane, d²/dt² becomes −z². The polynomial z⁴ − 2Σ₂z² + Δ² factorises, so

(7) α₁₂ = κ₁₂ [(a₁ + a₂)z² + Δ(a₁ − a₂)] / {[z² − (ω₁+ω₂)²][z² − (ω₁−ω₂)²]}.

**Student:** Where do the sum and difference of occupations come from?

**Lecturer:** From partial fractions in z². The two poles are separated by (ω₁+ω₂)² − (ω₁−ω₂)² = 4ω₁ω₂. At the sum pole the residue is

(ω₁+ω₂)(2a₁ω₁ + 2a₂ω₂)/(4ω₁ω₂) = ħ(ω₁+ω₂)(1+n₁+n₂)/(2ω₁ω₂).

At the difference pole it is

−(ω₁−ω₂)(2a₁ω₁ − 2a₂ω₂)/(4ω₁ω₂) = −ħ(ω₁−ω₂)(n₁−n₂)/(2ω₁ω₂).

Define L as half the response in (7), so that α₁₂ = 2L₁₂κ₁₂:

(8) L₁₂(z) = (ħ/4ω₁ω₂) { (ω₁+ω₂)(1+n₁+n₂)/[z² − (ω₁+ω₂)²] − (ω₁−ω₂)(n₁−n₂)/[z² − (ω₁−ω₂)²] }.

**Student:** Why take out the half? It looks cosmetic.

**Lecturer:** It absorbs the halves in (5) and (6). Treat an ordered pair (μν) as one index, so that L is diagonal, D₄ is a square matrix and D₃ a rectangular one, read from either side. Sums run over all ordered pairs. With y = ½α, (6) gives y = L(D₃u + D₄y). Therefore

y = (1 − LD₄)⁻¹ L D₃u = L(1 − D₄L)⁻¹ D₃u.

The two forms agree because L(1 − D₄L) = (1 − LD₄)L. Inserting y in (5) gives [z² − D − Π(z)]u = −f, or u = −Gf with

(9) G⁻¹(z) = z² − D − Π(z), Π(z) = D₃ L(z)[1 − D₄L(z)]⁻¹ D₃.

**Student:** Then at z = 0, −G⁻¹ must be the Hessian of F. A static force is a static force.

**Lecturer:** Let us compute the Hessian. F is stationary in the widths, so ∂F/∂Q_a = ⟨∂_aV⟩, and a further derivative brings in dA/dQ. At each Q, A is the function a of the matrix K. The Daleckii–Krein formula gives

δA₁₂ = κ₁₂ (a₁ − a₂)/(ω₁² − ω₂²),

and for ω₁ = ω₂ the quotient becomes da/d(ω²). For ω₁ ≠ ω₂ this is (7) at z = 0.

**Student:** And for ω₁ = ω₂? Every mode paired with itself is such a case.

**Lecturer:** There the order of limits matters. For equal frequencies and z ≠ 0, the second term of (8) vanishes, and

2L(z→0) = −a/(2ω²).

This is da/d(ω²) at fixed n. The Hessian is taken at fixed T, where n follows the frequency:

(10) 2L_T = da/d(ω²) = −a/(2ω²) + ħn′/(2ω²), n′ = dn/dω = −ħn(n+1)/(k_BT).

The last term is what (8) gives if z = 0 is set first and ω₂ → ω₁ is taken afterwards. With L_T denoting this static kernel for all pairs, the algebra that led to (9) yields

(11) ∂²F/∂Q∂Q = D + D₃L_T[1 − D₄L_T]⁻¹D₃.

So the kernel at z = 0, continued in this way, recovers the free-energy Hessian. The limit z → 0 of the isolated dynamics agrees with it if T → 0, where n′ → 0, or if the equal-frequency pairs are decoupled from the rest.

**Student:** Show me a case where the difference can be seen.

**Lecturer:** Take a two-coordinate model of the polar phase of a ferroelectric memory oxide. Let x be the coordinate along the polarisation and y a second lattice coordinate that enters in even powers:

V = ½ω₀²x² + ½k y² + ½g x y² + (h/24) y⁴.

At ⟨y⟩ = 0 the averages are D_xx = ω₀², D_yy = ω², D₃,xyy = g and D₄,yyyy = h. Here k is chosen so that the self-consistent frequency of y is ω. The pair yy alone couples to x. Since (8) gives L_yy = a/(z² − 4ω²),

(12) Π_xx(z) = g²a/(z² − Ω²), Ω² = 4ω² + ha.

The poles of G_xx and their weights w± in G_xx = Σ w±/(z² − z±²) are

(13) z±² = ½(ω₀² + Ω²) ± √[¼(ω₀² − Ω²)² + g²a], w₊ = (z₊² − Ω²)/(z₊² − z₋²), w₋ = 1 − w₊.

**Student:** And the two static results?

**Lecturer:** With r = −ħn′/a = 2ħω n(n+1)/[k_BT(1+2n)], they are

(14) z → 0 at fixed n: ω₀² − g²a/Ω²
(15) Hessian at fixed T: ω₀² − g²a(1+r)/[4ω² + ha(1+r)].

Let T = 300 K. The assumed model parameters are ħω₀ = 30 meV, ħω = 12 meV, a cubic energy ε₃ = g(ħ/2ω₀)^½(ħ/2ω) = 3 meV and a quartic energy ε₄ = h(ħ/2ω)² = 2 meV. Then

ħ⁴g²a = 4ε₃² ħω₀ ħω (1+2n), ħ²ha = 2ε₄ ħω (1+2n).

**Student:** Does that potential have a floor?

**Lecturer:** Minimising over x leaves the quartic coefficient h/24 − g²/(8ω₀²). It is positive if ε₄ > 6ε₃²/(ħω₀) = 1.80 meV, which holds here.

The occupation is n = 1.69, and the pair excitation without cubic coupling lies at ħΩ = 28.0 meV. The results for x are:

- upper line: ħz₊ = 33.0 meV, weight 0.616
- lower line: ħz₋ = 24.5 meV, weight 0.384
- ħ times the square root of (14): 28.8 meV
- ħ times the square root of (15): 28.1 meV

**Student:** So one mode gives two lines, and neither lies at the Hessian frequency.

**Lecturer:** In this model, yes. The cubic coupling mixes x with the pair excitation of y and pushes the two lines apart. The fixed-temperature Hessian is softer than the z → 0 limit because the occupation of y responds to its frequency. The line positions follow from the zeros of G⁻¹(z) in (9), and the curvature of the free energy follows from (11).